# The Mayer bond order derived twice, and its value for hydrogen: test program

```python
"""Closed-shell Mayer bond order and its value for hydrogen.

Result under test: B_AB = sum_{mu in A, nu in B} (PS)_{mu nu} (PS)_{nu mu},
with P the spin-summed density matrix and S the overlap matrix, is the
interatomic part of the exchange density, and equals 1 for the restricted
determinant of H2 at every finite bond length.
Q_A is the Mulliken electron population of atom A; g and u are the symmetric
and antisymmetric orbitals of H2; n_g and n_u are their occupations.
"""
from itertools import combinations
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf, dft, fci

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
FIELD_AU = physical_constants["atomic unit of electric field"][0] * 1e-9  # V/nm


def molecule(atoms_nm, basis, spin=0):
    atoms = [(symbol, [10.0 * x for x in xyz]) for symbol, xyz in atoms_nm]
    return gto.M(atom=atoms, basis=basis, spin=spin, unit="Angstrom", verbose=0)


def hydrogen(length_nm, basis="sto-3g"):
    half = length_nm / 2
    return molecule([("H", (0, 0, -half)), ("H", (0, 0, half))], basis)


def membership(mol):
    owner = np.array([label[0] for label in mol.ao_labels(fmt=None)])
    return (owner[:, None] == np.arange(mol.natm)[None, :]).astype(float)


def analyse(mol, P, S):
    """Matrix of bond orders (diagonal: one-atom terms) and populations."""
    PS, member = P @ S, membership(mol)
    return member.T @ (PS * PS.T) @ member, member.T @ np.diag(PS)


def solve(mol, method=scf.RHF, conv_tol=1e-11):
    mf = method(mol)
    mf.conv_tol = conv_tol
    mf.kernel()
    assert mf.converged
    return mf


# ---- water: the general formula against two independent definitions ----
angle = np.deg2rad(104.5)
oh_nm = 0.096
water = molecule([("O", (0, 0, 0)), ("H", (oh_nm, 0, 0)),
                  ("H", (oh_nm * np.cos(angle), oh_nm * np.sin(angle), 0))],
                 "sto-3g")
mf = solve(water)
S, P = mf.get_ovlp(), mf.make_rdm1()
member = membership(water)
B_water, Q_water = analyse(water, P, S)
assert np.allclose(P @ S @ P @ S, 2 * P @ S, atol=1e-8)
assert abs(0.5 * B_water.sum() - water.nelectron) < 1e-7

# exchange density integrated over both electron positions on a grid
grid = dft.gen_grid.Grids(water)
grid.atom_grid = {"O": (30, 110), "H": (30, 110)}
grid.prune = None
grid.build()
ao = dft.numint.eval_ao(water, grid.coords)
on_O, on_H = member[:, 0] > 0, member[:, 1] > 0
B_grid = 0.0
for start in range(0, len(ao), 500):
    ao1, w1 = ao[start:start + 500], grid.weights[start:start + 500]
    rho_O_12 = (ao1[:, on_O] @ P[on_O]) @ ao.T
    rho_H_21 = (ao1 @ P[on_H].T) @ ao[:, on_H].T
    B_grid += w1 @ (rho_O_12 * rho_H_21) @ grid.weights
# tolerance: finite angular and radial grid
assert abs(B_grid - B_water[0, 1]) < 2e-3

# covariance of populations, summed over all basis-function determinants
C = mf.mo_coeff[:, mf.mo_occ > 0]
SC = S @ C
weights, counts = [], []
for chosen in combinations(range(water.nao), C.shape[1]):
    rows = list(chosen)
    weights.append(np.linalg.det(C[rows]) * np.linalg.det(SC[rows]))
    counts.append(member[rows].sum(axis=0))
total, mean, second = 0.0, np.zeros(3), np.zeros((3, 3))
for w_up, n_up in zip(weights, counts):
    for w_down, n_down in zip(weights, counts):
        n, w = n_up + n_down, w_up * w_down
        total += w
        mean += w * n
        second += w * np.outer(n, n)
B_cov = -2 * (second - np.outer(mean, mean))
assert abs(total - 1) < 1e-9 and np.allclose(mean, Q_water, atol=1e-8)
for a, b in combinations(range(3), 2):
    assert abs(B_cov[a, b] - B_water[a, b]) < 1e-8

# mixing of functions inside each atom must leave the bond orders alone
rng = np.random.default_rng(3)
same_atom = member @ member.T
T = np.eye(water.nao) + 0.2 * rng.normal(size=S.shape) * same_atom
T_inv = np.linalg.inv(T)
B_mixed, _ = analyse(water, T_inv @ P @ T_inv.T, T.T @ S @ T)
assert np.allclose(B_mixed, B_water, atol=1e-8)

print("WATER, RHF/STO-3G, O-H length %.3f nm, angle %.1f deg"
      % (oh_nm, np.rad2deg(angle)))
print("O-H bond order, matrix formula: %.5f" % B_water[0, 1])
print("O-H bond order, exchange density on grid: %.5f" % B_grid)
print("O-H bond order, -2 x population covariance: %.5f" % B_cov[0, 1])
print("H...H bond order: %.5f" % B_water[1, 2])
print("smallest determinant weight, one spin: %.5f" % min(weights))

# ---- minimal-basis hydrogen at several bond lengths ----
atom = molecule([("H", (0, 0, 0))], "sto-3g", spin=1)
E_atom = (atom.intor("int1e_kin") + atom.intor("int1e_nuc"))[0, 0]
print("HYDROGEN, STO-3G; energies relative to two H atoms")
print("R/nm | s | P_AB | B(g^2) | B(u^2) | n_u | B(full CI)")
energy_lines, ci_orders = [], []
for R in (0.05, 0.074, 0.15, 0.30, 0.50):
    mol = hydrogen(R)
    mf = solve(mol)
    S, P = mf.get_ovlp(), mf.make_rdm1()
    h, eri = mf.get_hcore(), mol.intor("int2e")
    s = S[0, 1]
    g, u = mf.mo_coeff.T
    P_u = 2 * np.outer(u, u)
    B_g = analyse(mol, P, S)[0][0, 1]
    B_u = analyse(mol, P_u, S)[0][0, 1]
    assert np.allclose(P, np.ones((2, 2)) / (1 + s), atol=1e-6)
    assert abs(B_g - 1) < 1e-7 and abs(B_u - 1) < 1e-7

    def pair_energy(orbital):
        """Total energy with one real orbital doubly occupied."""
        density = np.outer(orbital, orbital)
        repulsion = np.tensordot(eri, density, axes=2)
        return (2 * np.sum(h * density) + np.sum(repulsion * density)
                + mol.energy_nuc())

    # energy of every real doubly occupied orbital, in 2 degree steps
    angles = np.arange(-88, 91, 2)
    scan = [pair_energy(np.cos(t) * g + np.sin(t) * u)
            for t in np.deg2rad(angles)]
    assert angles[int(np.argmin(scan))] == 0
    E_g, E_u = pair_energy(g), pair_energy(u)
    assert abs(E_g - mf.e_tot) < 1e-8
    # singlet ground state in the space of g^2 and u^2
    coupling = np.einsum("pqrs,p,q,r,s->", eri, g, u, g, u)
    E_ci, vectors = np.linalg.eigh([[E_g, coupling], [coupling, E_u]])
    assert abs(E_ci[0] - fci.FCI(mf).kernel()[0]) < 1e-8
    n_g, n_u = 2 * vectors[:, 0] ** 2
    P_ci = n_g * np.outer(g, g) + n_u * np.outer(u, u)
    B_ci = analyse(mol, P_ci, S)[0][0, 1]
    assert abs(B_ci - ((n_g - n_u) / 2) ** 2) < 1e-7
    ci_orders.append(B_ci)
    print("%.3f | %.5f | %.5f | %.6f | %.6f | %.5f | %.5f"
          % (R, s, P[0, 1], B_g, B_u, n_u, B_ci))
    relative = [(E - 2 * E_atom) * HARTREE_EV for E in (E_g, E_u, E_ci[0])]
    energy_lines.append("%.3f | %.3f | %.3f | %.3f" % (R, *relative))
assert np.all(np.diff(ci_orders) < 0) and ci_orders[-1] < 0.01
print("R/nm | E(g^2)/eV | E(u^2)/eV | E(full CI)/eV")
print("\n".join(energy_lines))

# ---- symmetry, not the minimal basis, fixes the value ----
mol = hydrogen(0.074, "cc-pvtz")
mf = solve(mol)
B_large = analyse(mol, mf.make_rdm1(), mf.get_ovlp())[0][0, 1]
assert abs(B_large - 1) < 1e-7
print("H2 bond order, RHF/cc-pVTZ, 0.074 nm: %.6f" % B_large)

field = 20.0  # V/nm along the bond
mol = hydrogen(0.074)
mf = scf.RHF(mol)
h_field = mf.get_hcore() + field / FIELD_AU * mol.intor("int1e_r")[2]
mf.get_hcore = lambda *args: h_field
mf.conv_tol = 1e-12
mf.kernel()
assert mf.converged
B_f, Q_f = analyse(mol, mf.make_rdm1(), mf.get_ovlp())
assert abs(B_f[0, 1] - Q_f[0] * Q_f[1]) < 1e-8 and B_f[0, 1] < 1 - 1e-5
print("H2, STO-3G, 0.074 nm, in a field of %.1f V/nm:" % field)
print("populations Q_A, Q_B: %.5f, %.5f electrons" % tuple(Q_f))
print("bond order in the field: %.5f" % B_f[0, 1])


# ---- alane: metal-ligand bond orders ----
def pbe(mol):
    mf = dft.RKS(mol)
    mf.xc = "pbe"
    mf.grids.level = 1
    return mf


def alane(length_nm, basis, method=scf.RHF):
    """Mean Al-H order, Al charge, Al valence and H...H order."""
    atoms = [("Al", (0, 0, 0))]
    for turn in np.deg2rad([0, 120, 240]):
        atoms.append(("H", (length_nm * np.cos(turn),
                            length_nm * np.sin(turn), 0)))
    mol = molecule(atoms, basis)
    mf = solve(mol, method, conv_tol=1e-9)
    B, Q = analyse(mol, mf.make_rdm1(), mf.get_ovlp())
    bonds = B[0, 1:]
    valence = 2 * Q[0] - B[0, 0]
    assert np.ptp(bonds) < 2e-3  # three equivalent bonds
    assert abs(bonds.sum() - valence) < 1e-5
    return bonds.mean(), mol.atom_charge(0) - Q[0], valence, B[1, 2]


length, stretch = 0.158, 0.010
print("ALANE AlH3, planar, Al-H length %.3f nm" % length)
print("level | B(Al-H) | Al charge/e | Al valence | B(H...H)")
main = alane(length, "def2-svp")
kohn_sham = alane(length, "def2-svp", pbe)
small = alane(length, "sto-3g")
stretched = alane(length + stretch, "def2-svp")
for name, row in (("RHF/def2-SVP", main), ("PBE/def2-SVP", kohn_sham),
                  ("RHF/STO-3G", small),
                  ("RHF/def2-SVP, stretched", stretched)):
    print("%s | %.4f | %.4f | %.4f | %.4f" % (name, *row))
print("change of B(Al-H), RHF to PBE: %+.4f" % (kohn_sham[0] - main[0]))
print("change of B(Al-H), def2-SVP to STO-3G: %+.4f" % (small[0] - main[0]))
print("change of B(Al-H), stretch of %.3f nm: %+.4f"
      % (stretch, stretched[0] - main[0]))
print("every check passed")
```

It prints:

```
WATER, RHF/STO-3G, O-H length 0.096 nm, angle 104.5 deg
O-H bond order, matrix formula: 0.95452
O-H bond order, exchange density on grid: 0.95458
O-H bond order, -2 x population covariance: 0.95452
H...H bond order: 0.01241
smallest determinant weight, one spin: -0.00024
HYDROGEN, STO-3G; energies relative to two H atoms
R/nm | s | P_AB | B(g^2) | B(u^2) | n_u | B(full CI)
0.050 | 0.81472 | 0.55105 | 1.000000 | 1.000000 | 0.01032 | 0.97946
0.074 | 0.65987 | 0.60246 | 1.000000 | 1.000000 | 0.02533 | 0.94998
0.150 | 0.25679 | 0.79568 | 1.000000 | 1.000000 | 0.25262 | 0.55857
0.300 | 0.01826 | 0.98206 | 1.000000 | 1.000000 | 0.92511 | 0.00561
0.500 | 0.00011 | 0.99989 | 1.000000 | 1.000000 | 0.99926 | 0.00000
R/nm | E(g^2)/eV | E(u^2)/eV | E(full CI)/eV
0.050 | -2.989 | 60.477 | -3.320
0.074 | -4.996 | 37.981 | -5.554
0.150 | 0.607 | 14.659 | -1.768
0.300 | 7.541 | 8.764 | -0.013
0.500 | 9.092 | 9.106 | -0.000
H2 bond order, RHF/cc-pVTZ, 0.074 nm: 1.000000
H2, STO-3G, 0.074 nm, in a field of 20.0 V/nm:
populations Q_A, Q_B: 1.08516, 0.91484 electrons
bond order in the field: 0.99275
ALANE AlH3, planar, Al-H length 0.158 nm
level | B(Al-H) | Al charge/e | Al valence | B(H...H)
RHF/def2-SVP | 0.9063 | 0.7857 | 2.7188 | 0.0033
PBE/def2-SVP | 0.9211 | 0.4323 | 2.7632 | 0.0178
RHF/STO-3G | 0.8793 | 0.8440 | 2.6380 | 0.0208
RHF/def2-SVP, stretched | 0.9045 | 0.7563 | 2.7136 | 0.0088
change of B(Al-H), RHF to PBE: +0.0148
change of B(Al-H), def2-SVP to STO-3G: -0.0269
change of B(Al-H), stretch of 0.010 nm: -0.0017
every check passed
```
